# Why correlation raises compressibility but lowers spin susceptibility in the electron gas: a numerical check

```python
# RESULT UNDER TEST (uniform electron gas, unpolarized, kept neutral):
#   A = d2e/dn_up2, B = d2e/(dn_up dn_dn), e = energy per volume
#   K = d2e/dn2 = (A+B)/2 = 1/(n^2 kappa)      (kappa: compressibility)
#   S = d2e/dm2 = (A-B)/2 = mu0 muB^2/chi      (chi: spin susceptibility)
# Exchange: B = 0, A < 0, so K and S fall equally.
# Correlation at metallic densities: B < 0 < A and |B| > A,
#   so K falls but S rises.
# All curvatures are multiplied by n, which makes them energies.
# Inside functions: lengths in Bohr radii, energies in hartree.
# rs = radius of the sphere holding one electron / Bohr radius.
# RPA = random-phase approximation; PW = Perdew-Wang parametrization.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from pyscf.dft import libxc

pi = np.pi
a0 = sc.physical_constants['Bohr radius'][0]
hartree_J = sc.physical_constants['Hartree energy'][0]
muB = sc.physical_constants['Bohr magneton'][0]
eV = hartree_J / sc.e


def density(rs):
    return 3 / (4 * pi * rs**3)


def k_spin(n_spin):
    return (6 * pi**2 * n_spin)**(1 / 3)


def gauss(a, b, num):
    t, w = np.polynomial.legendre.leggauss(num)
    return a + (b - a) * (t + 1) / 2, w * (b - a) / 2


def kinetic(nu, nd):
    total = 0.0
    for ns in (nu, nd):
        k, w = gauss(0, k_spin(ns), 12)
        total += np.sum(w * k**4 / 2) / (2 * pi**2)
    return total


def exchange(nu, nd):
    # Coulomb interaction times overlap volume of two shifted Fermi spheres
    total = 0.0
    for ns in (nu, nd):
        k = k_spin(ns)
        q, w = gauss(0, 2 * k, 12)
        lens = 4 * pi / 3 * (k**3 - 3 * q * k**2 / 4 + q**3 / 16)
        total -= 0.5 * np.sum(w * 4 * pi * q**2 * 4 * pi / q**2 * lens)
    return total / (2 * pi)**6


def library(name):
    def energy(nu, nd):
        rho = np.array([[nu], [nd]])
        exc = libxc.eval_xc(name, rho, spin=1, deriv=1)[0]
        return float(np.ravel(exc)[0]) * (nu + nd)
    return energy


def rpa_grid(k):
    # Wave vector q (columns) and w = frequency/q (rows); the panels
    # meet at q = 2k, where the response is not smooth.
    edges = [-9.0, 0.0, np.log(2), 1.4, 6.5]
    parts = [gauss(edges[i], edges[i + 1], num)
             for i, num in enumerate((110, 80, 80, 60))]
    y = np.concatenate([p[0] for p in parts])
    wy = np.concatenate([p[1] for p in parts])
    q = (k * np.exp(y))[None, :]
    t, wt = gauss(0, 1, 200)
    t, wt = t[:, None], wt[:, None]
    scale = k + q / 2
    w = scale * (t / (1 - t))**2
    weight = wy[None, :] * wt * scale * 2 * t / (1 - t)**3
    return q, w, weight * q**4 / (4 * pi**3)


def response(q, w, k):
    # Minus the free density response of one spin, imaginary frequency
    Q, u = q / k, w / k
    log = np.log1p(2 * Q / ((Q / 2 - 1)**2 + u**2))
    arcs = np.arctan((1 + Q / 2) / u) + np.arctan((1 - Q / 2) / u)
    return k / (4 * pi**2) * (
        1 + (1 + u**2 - Q**2 / 4) / (2 * Q) * log - u * arcs)


def rpa(n):
    q, w, weight = rpa_grid(k_spin(n / 2))

    def energy(nu, nd):
        x = 4 * pi / q**2 * (response(q, w, k_spin(nu))
                             + response(q, w, k_spin(nd)))
        return np.sum(weight * (np.log1p(x) - x))
    return energy


def rpa_derived(n):
    # Derived cross term n*B and diminishing-return term n*C; A = B + C
    k = k_spin(n / 2)
    q, w, weight = rpa_grid(k)
    v = 4 * pi / q**2
    x = 2 * v * response(q, w, k)
    plus, minus = q / 2 + k, q / 2 - k
    g = np.log1p(2 * q * k / (minus**2 + w**2)) / (2 * k * q)
    dg_dk = -g / k + (plus / (plus**2 + w**2)
                      + minus / (minus**2 + w**2)) / (k * q)
    dg_dn = dg_dk * 2 * pi**2 / k**2
    B = -np.sum(weight * v**2 * g**2 / (1 + x)**2)
    C = -np.sum(weight * v * x / (1 + x) * dg_dn)
    return n * B, n * C


def curvatures(energy, n, h=0.06):
    # n*K and n*S by five-point differences of the energy density
    def second(f):
        return (-f(2 * h) + 16 * f(h) - 30 * f(0.0)
                + 16 * f(-h) - f(-2 * h)) / (12 * h**2)
    K = second(lambda x: energy(n / 2 * (1 + x), n / 2 * (1 + x))) / n
    S = second(lambda x: energy(n / 2 * (1 + x), n / 2 * (1 - x))) / n
    return K, S


pw = library('LDA_C_PW_MOD')
rs = 2.0
n = density(rs)
kF = k_spin(n / 2)
n_SI, kF_SI = n / a0**3, kF / a0

# Kinetic and exchange curvatures against closed forms in SI units
EF_SI = sc.hbar**2 * kF_SI**2 / (2 * sc.m_e)
x_SI = -sc.e**2 * kF_SI / (12 * pi**2 * sc.epsilon_0)
Ks, Ss = curvatures(kinetic, n)
Kx, Sx = curvatures(exchange, n)
for value in (Ks, Ss):
    assert abs(value * hartree_J / (2 * EF_SI / 3) - 1) < 1e-5
for value in (Kx, Sx):
    assert abs(value * hartree_J / x_SI - 1) < 1e-5
lib_x = curvatures(library('LDA_X'), n)
assert np.allclose(lib_x, (Kx, Sx), rtol=1e-5)

# Direct up-up and up-down differences against K+S and K-S
Kp, Sp = curvatures(pw, n)
h, half = 0.01, n / 2
A_direct = n * (pw(half * (1 + h), half) - 2 * pw(half, half)
                + pw(half * (1 - h), half)) / (half * h)**2
B_direct = n * sum(s * t * pw(half * (1 + s * h), half * (1 + t * h))
                   for s in (1, -1) for t in (1, -1)) / (2 * half * h)**2
assert abs(A_direct - (Kp + Sp)) < 2e-3 * abs(B_direct)
assert abs(B_direct - (Kp - Sp)) < 2e-3 * abs(B_direct)

# RPA: derivatives of the energy against the derived integrals
rpa_energy = rpa(n)
Kr, Sr = curvatures(rpa_energy, n)
B_rpa, C_rpa = rpa_derived(n)
A_rpa = B_rpa + C_rpa
assert abs(Kr - Sr - B_rpa) < 5e-3 * abs(B_rpa)
assert abs(Kr + Sr - A_rpa) < 5e-3 * abs(B_rpa)
eps_rpa = rpa_energy(n / 2, n / 2) / n
eps_fit = library('LDA_C_PW_RPA')(n / 2, n / 2) / n
assert abs(eps_rpa / eps_fit - 1) < 0.01  # the library form is a fit

# Long-wavelength integrals and high-density laws
I_cross = quad(lambda u: 1 / (1 + u * u)**2, 0, np.inf)[0]
I_curve = quad(lambda u: (1 - u * np.arctan2(1, u)) / (1 + u * u)**2,
               0, np.inf)[0]
assert abs(I_cross - pi / 4) < 1e-8 and abs(I_curve - pi / 8) < 1e-8
n3, n4 = density(1e-3), density(1e-4)
K3, S3 = curvatures(rpa(n3), n3)
K4, S4 = curvatures(rpa(n4), n4)
slope = (S3 - S4) / np.log(10)
slope_law = -1 / (6 * pi**2)
K_law = -(1 - np.log(2)) / (3 * pi**2)
assert abs(slope / slope_law - 1) < 0.02
assert abs(K4 / K_law - 1) < 0.02

# Signs at metallic densities, in RPA and beyond it
for r in (0.5, 1, 2, 3, 4, 5, 10):
    nr = density(r)
    for energy in (pw, rpa(nr)):
        K, S = curvatures(energy, nr)
        assert K < 0 < S and K - S < 0 < K + S

print(f"rs = {rs:.1f}, density n = {n_SI:.4e} m^-3")
print(f"Fermi wave vector = {kF_SI:.4e} m^-1")
print(f"Fermi energy = {EF_SI / sc.e:.4f} eV")
print("Contributions in eV:   nA       nB       nK       nS")
for label, K, S in (("kinetic", Ks, Ss), ("exchange", Kx, Sx),
                    ("corr. RPA", Kr, Sr), ("corr. PW", Kp, Sp)):
    row = np.array([K + S, K - S, K, S]) * eV + 0.0
    row[np.abs(row) < 1e-9] = 0.0
    print(f"  {label:12s}" + "".join(f"{z:9.4f}" for z in row))
print(f"RPA derived cross term nB = {B_rpa * eV:.4f} eV")
print(f"RPA derived diminishing-return term nC = {C_rpa * eV:.4f} eV")
print(f"RPA derived sum nA = {A_rpa * eV:.4f} eV")
print(f"RPA correlation energy per electron = {eps_rpa * eV:.4f} eV")
print(f"Same from library fit to RPA = {eps_fit * eV:.4f} eV")
print(f"Integral for cross term = {I_cross:.6f} (pi/4)")
print(f"Integral for curvature term = {I_curve:.6f} (pi/8)")
print("High density, RPA, last digit not converged (rs = 0.001 and 0.0001):")
print(f"  d(nS_c)/d ln rs = {slope * eV:.4f} eV")
print(f"  law -E_h/(6 pi^2) = {slope_law * eV:.4f} eV")
print(f"  nK_c at rs = 0.0001: {K4 * eV:.4f} eV")
print(f"  law -(1-ln2)E_h/(3 pi^2) = {K_law * eV:.4f} eV")

print("Enhancement over free gas (x: exchange only; xc: with PW)")
print("  rs   kappa,x = chi,x   kappa,xc   chi,xc")
for r in (1, 2, 3, 4):
    nr = density(r)
    K0, S0 = curvatures(kinetic, nr)
    K1, S1 = curvatures(exchange, nr)
    K2, S2 = curvatures(pw, nr)
    kap_x, chi_x = K0 / (K0 + K1), S0 / (S0 + S1)
    kap_xc, chi_xc = K0 / (K0 + K1 + K2), S0 / (S0 + S1 + S2)
    formula = 1 / (1 - 1 / (pi * k_spin(nr / 2)))
    assert abs(kap_x / formula - 1) < 1e-4
    assert abs(chi_x / formula - 1) < 1e-4
    assert kap_xc > kap_x > 1 and 1 < chi_xc < chi_x
    print(f"  {r:2d}   {kap_x:15.4f}   {kap_xc:8.4f}   {chi_xc:6.4f}")

print("At rs = 2:        kappa (1/GPa)   chi (SI, dimensionless)")
for label, K, S in (("free", Ks, Ss), ("exchange", Ks + Kx, Ss + Sx),
                    ("with PW", Ks + Kx + Kp, Ss + Sx + Sp)):
    kappa = 1e9 / (n_SI * K * hartree_J)
    chi = sc.mu_0 * muB**2 * n_SI / (S * hartree_J)
    print(f"  {label:12s} {kappa:14.5f}   {chi:14.4e}")


def total_K(r, with_correlation):
    nr = density(r)
    value = curvatures(kinetic, nr)[0] + curvatures(exchange, nr)[0]
    return value + (curvatures(pw, nr)[0] if with_correlation else 0)


r_x = brentq(total_K, 4, 8, args=(False,))
r_xc = brentq(total_K, 4, 8, args=(True,))
assert r_xc < r_x
assert abs(r_x / (pi * (9 * pi / 4)**(1 / 3)) - 1) < 1e-4
print(f"K vanishes, exchange only: rs = {r_x:.3f}")
print(f"K vanishes, with PW correlation: rs = {r_xc:.3f}")
print("verified")
```

It prints:

```
rs = 2.0, density n = 2.0138e+29 m^-3
Fermi wave vector = 1.8133e+10 m^-1
Fermi energy = 12.5280 eV
Contributions in eV:   nA       nB       nK       nS
  kinetic       16.7040   0.0000   8.3520   8.3520
  exchange      -5.5410   0.0000  -2.7705  -2.7705
  corr. RPA      0.5640  -1.0099  -0.2229   0.7870
  corr. PW       0.6492  -1.0423  -0.1966   0.8457
RPA derived cross term nB = -1.0099 eV
RPA derived diminishing-return term nC = 1.5740 eV
RPA derived sum nA = 0.5641 eV
RPA correlation energy per electron = -1.6817 eV
Same from library fit to RPA = -1.6816 eV
Integral for cross term = 0.785398 (pi/4)
Integral for curvature term = 0.392699 (pi/8)
High density, RPA, last digit not converged (rs = 0.001 and 0.0001):
  d(nS_c)/d ln rs = -0.4593 eV
  law -E_h/(6 pi^2) = -0.4595 eV
  nK_c at rs = 0.0001: -0.2822 eV
  law -(1-ln2)E_h/(3 pi^2) = -0.2820 eV
Enhancement over free gas (x: exchange only; xc: with PW)
  rs   kappa,x = chi,x   kappa,xc   chi,xc
   1            1.1988     1.2084   1.1534
   2            1.4964     1.5510   1.2995
   3            1.9904     2.2040   1.4425
   4            2.9712     3.9105   1.5837
At rs = 2:        kappa (1/GPa)   chi (SI, dimensionless)
  free                0.00371       1.6265e-05
  exchange            0.00555       2.4339e-05
  with PW             0.00576       2.1136e-05
K vanishes, exchange only: rs = 6.029
K vanishes, with PW correlation: rs = 5.250
verified
```
